\section*{Marginal notes on the Wilson formula: the iron atom from the potential at its nucleus}

Hartree atomic units are used. The nuclei are clamped points with charges $Z_A$ at $\mathbf R_A$, the $N$ electrons obey the non-relativistic Coulomb Hamiltonian, and $\rho$ is their number density. The electronic energy $E_{\rm el}$ leaves out the nuclear repulsion $V_{nn}$, so $E=E_{\rm el}+V_{nn}$. The three lines annotated below are
\begin{equation}
\frac{\partial E_{\rm el}}{\partial Z_A}=-\int\frac{\rho(\mathbf r)}{|\mathbf r-\mathbf R_A|}\,d^3r ,
\label{hf}
\end{equation}
\begin{equation}
E=V_{nn}-\sum_A Z_A\int_0^1 d\lambda\int\frac{\rho_\lambda(\mathbf r)}{|\mathbf r-\mathbf R_A|}\,d^3r ,
\label{wilson}
\end{equation}
\begin{equation}
E=\tfrac37V_{ne},\qquad T:V_{ne}:V_{ee}=3:-7:1 \quad\text{(neutral Thomas--Fermi atom)}.
\label{tf}
\end{equation}
In \eqref{wilson} all nuclear charges are $\lambda Z_A$, while $N$ and the geometry stay fixed. For one nucleus at the origin, $V_{nn}=0$ and $\Phi(\lambda)=\int\rho_\lambda/r\,d^3r$. This $\Phi$ is positive; the electrons' electrostatic potential at the nucleus is $-\Phi$.

\paragraph{At \eqref{hf}: why no derivative of the wave function appears.}
Let $\psi$ be a normalised ground state at charge $Z_A$, and let $\Phi_A$ be the integral in \eqref{hf}. Use $\psi$ as a trial state at charge $Z_A+\delta$. The Hamiltonian is linear in the charge, so
\begin{equation}
E_{\rm el}(Z_A+\delta)\le E_{\rm el}(Z_A)-\delta\,\Phi_A .
\label{trial}
\end{equation}
Division by $\delta>0$ bounds the right-hand derivative from above by $-\Phi_A$. Division by $\delta<0$ reverses the inequality and bounds the left-hand derivative from below by $-\Phi_A$. Where the derivative exists, both bounds coincide and give \eqref{hf}. A degenerate ground level needs no separate treatment: at such a charge each of its states has the same $\Phi_A$.

The derivative of the total energy has a further term,
\begin{equation}
\frac{\partial E}{\partial Z_A}=-\Phi_A+\sum_{B\ne A}\frac{Z_B}{|\mathbf R_A-\mathbf R_B|},
\end{equation}
which is the electrostatic potential at nucleus $A$ due to all other charges.

\paragraph{At \eqref{wilson}: the lower limit, and electrons that are not held.}
Define $E_{\rm el}(\lambda)$ as the lowest point of the spectrum, whether or not it is an eigenvalue. It is an infimum of functions linear in $\lambda$, one for each trial state, and is therefore concave. A finite concave function on the real line is locally Lipschitz, so it is the integral of its derivative, which exists except at countably many points.

At $\lambda=0$ the kinetic energy and the electron repulsion remain, and neither is negative. Stretching a trial state by a length factor $L$ multiplies them by $L^{-2}$ and $L^{-1}$. Hence $E_{\rm el}(0)=0$, and integration of $dE_{\rm el}/d\lambda=-\sum_AZ_A\Phi_A(\lambda)$ gives \eqref{wilson}.

A weak nucleus may fail to bind all $N$ electrons. By the Hunziker--van Winter--Zhislin theorem, an $N$-electron infimum that does not lie below the $(N-1)$-electron infimum equals it. Repeating the step leads to a bound system of $k\le N$ electrons. The other $N-k$ are at infinity, with zero energy and no contribution to $\Phi_A$. Thus $\rho_\lambda$ is the density of the $k$ bound electrons. Inequality \eqref{trial} still holds with their state, because surplus electrons can be moved away at a cost that tends to zero.

\paragraph{At \eqref{tf}: a neutral family on a path of fixed $N$.}
The Thomas--Fermi functional for nuclear charge $q$ is
\begin{equation}
\mathcal E[\rho]=C\int\rho^{5/3}d^3r-q\int\frac{\rho}{r}\,d^3r+\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' ,
\end{equation}
with a constant $C>0$. Put $\rho(\mathbf r)=q^2\rho_1(q^{1/3}\mathbf r)$, where $\rho_1$ holds one electron. Then $\rho$ holds $q$ electrons, and each of the three terms is $q^{7/3}$ times its value for $\rho_1$ at unit charge. Neutral minimisers therefore map to neutral minimisers, with $E\propto q^{7/3}$ and $\Phi\propto q^{4/3}$.

This family changes the electron number, whereas \eqref{wilson} keeps it. The Lieb--Simon theorem joins the two: in Thomas--Fermi theory the infimum for more than $q$ electrons equals that of the neutral atom. A path with $N=Z$ and $q=\lambda Z\le Z$ thus runs through neutral densities, with the surplus at infinity. The trial argument of \eqref{trial} applies to this functional too, since it is linear in $q$. Consequently
\begin{equation}
E=-Z\Phi(1)\int_0^1\lambda^{4/3}d\lambda=-\tfrac37Z\Phi(1)=\tfrac37V_{ne}.
\end{equation}

\paragraph{Also at \eqref{tf}: where the other two ratios come from.}
Contracting the bound state of an atom by a factor $t$ gives the energy $t^2T+t(V_{ne}+V_{ee})$. It is stationary at $t=1$, so $2T+V_{ne}+V_{ee}=0$ and $T=-E$. This holds for the Schr\"odinger atom and for the Thomas--Fermi functional. With $V_{ne}=-\lambda Z\Phi(\lambda)$ it follows that
\begin{equation}
V_{ee}=2E-V_{ne}=2E+\lambda Z\Phi(\lambda).
\label{vee}
\end{equation}
If $E\propto\lambda^p$, then $V_{ne}=\lambda\,dE/d\lambda=pE$ and $V_{ee}=(2-p)E$. For $p=7/3$ and $E<0$ the ratios are $3:-7:1$. For $p=2$ the repulsion vanishes.

\paragraph{An inverse problem for iron.}
Take $N=Z=26$. The readings below stand for calculated values of $\Phi$ in hartree at four scaled nuclear charges. They are made for this exercise and rounded to one decimal.
\begin{center}
\begin{tabular}{lcccc}
$\lambda_j$ & 0.25 & 0.50 & 0.75 & 1.00\\
$\Phi_j$ & 16.3 & 43.7 & 77.5 & 116.1
\end{tabular}
\end{center}
Their errors are taken as independent, with mean zero and standard deviation $s=0.1$ hartree, rounding included. The assumed model adds a linear term to the Thomas--Fermi power:
\begin{equation}
\Phi(\lambda)=A\lambda^{4/3}-B\lambda .
\label{model}
\end{equation}
Find $A$, $B$, the total energy and its parts, with their errors.

\paragraph{Before the fit: what concavity alone gives.}
Since $E_{\rm el}$ is concave, $\Phi$ does not decrease with $\lambda$, and $\Phi\ge0$ by definition. Treat the readings as free of error and set $\lambda_0=\Phi_0=0$. Then
\begin{equation}
-Z\sum_{j=1}^4(\lambda_j-\lambda_{j-1})\Phi_j\le E\le-Z\sum_{j=1}^4(\lambda_j-\lambda_{j-1})\Phi_{j-1}.
\end{equation}
The energy lies between $-1648$ and $-894$ hartree. 

\paragraph{The fit.}
Define the sums
\begin{equation}
\begin{gathered}
S_{11}=\sum_j\lambda_j^{8/3},\quad S_{12}=\sum_j\lambda_j^{7/3},\quad S_{22}=\sum_j\lambda_j^2,\\
P=\sum_j\Phi_j\lambda_j^{4/3},\quad Q=\sum_j\Phi_j\lambda_j,\quad D=S_{11}S_{22}-S_{12}^2 .
\end{gathered}
\end{equation}
Setting the derivatives of $\sum_j(\Phi_j-A\lambda_j^{4/3}+B\lambda_j)^2$ to zero gives $AS_{11}-BS_{12}=P$ and $AS_{12}-BS_{22}=Q$. Hence
\begin{equation}
A=\frac{S_{22}P-S_{12}Q}{D},\qquad B=\frac{S_{12}P-S_{11}Q}{D}.
\label{fit}
\end{equation}
The readings yield $A=138.4$ and $B=22.4$ hartree. The minimum sum of squares divided by $s^2$ is 1.5. Its expected value under the model is $4-2=2$, the number of readings less the number of fitted parameters.

\paragraph{From the parameters to the energy.}
Integration of \eqref{model} in \eqref{wilson}, followed by \eqref{vee} at $\lambda=1$, gives
\begin{equation}
E=-Z\left(\frac{3A}{7}-\frac B2\right),\qquad V_{ne}=-Z(A-B),\qquad V_{ee}=\frac{ZA}{7}.
\label{parts}
\end{equation}
The linear term cancels in $V_{ee}$, as the case $p=2$ requires. Applying the factor $3/7$ to $V_{ne}$ of the fitted curve would give an energy lower than $E$ by
\begin{equation}
E-\tfrac37V_{ne}=\frac{ZB}{14},
\end{equation}
which is 41.6 hartree here.

\paragraph{How errors in the readings carry through.}
Both parameters in \eqref{fit} are linear in the readings. Write $A=\sum_ja_j\Phi_j$ and $B=\sum_jb_j\Phi_j$, with $a_j=(S_{22}\lambda_j^{4/3}-S_{12}\lambda_j)/D$ and $b_j=(S_{12}\lambda_j^{4/3}-S_{11}\lambda_j)/D$. Multiplying out gives
\begin{equation}
\sum_ja_j^2=\frac{S_{22}}D,\qquad \sum_jb_j^2=\frac{S_{11}}D,\qquad \sum_ja_jb_j=\frac{S_{12}}D .
\end{equation}
For a quantity $uA+vB$ with fixed $u$ and $v$, the variance is therefore
\begin{equation}
\sigma^2=\frac{s^2}{D}\left(u^2S_{22}+v^2S_{11}+2uvS_{12}\right).
\label{var}
\end{equation}
This gives $\sigma_A=0.81$ and $\sigma_B=0.75$ hartree, with correlation coefficient $S_{12}/\sqrt{S_{11}S_{22}}=0.995$.

For the energy, $u=-3Z/7$ and $v=Z/2$ have opposite signs, so the covariance lowers the variance:
\begin{equation}
\sigma_E=Zs\sqrt{\frac{1}{D}\left(\frac{9}{49}S_{22}+\frac14S_{11}-\frac37S_{12}\right)} .
\end{equation}
The result is 1.2 hartree. Leaving out the covariance would give 13.3 hartree. The relative error of $E$ is smaller than that of $A$, although $E$ is computed from $A$ and $B$.

Shared errors behave differently. A common factor $1+\varepsilon$ on all readings multiplies $E$ by $1+\varepsilon$. A common shift $\delta$ changes the energy by
\begin{equation}
\Delta E=-Z\delta\sum_j\left(\frac37a_j-\frac12b_j\right),
\end{equation}
which is $-23.5\,\delta$ for these four values of $\lambda$. Neither error is contained in $\sigma_E$.

\paragraph{The end of the path below the readings.}
The fitted curve is negative for $0<\lambda<(B/A)^3$, which contradicts $\Phi\ge0$. The integral over this interval contributes
\begin{equation}
\frac{ZA}{14}\left(\frac BA\right)^7
\end{equation}
to $E$, or 0.00074 hartree. This is smaller than $\sigma_E$. The error $\sigma_E$ presumes \eqref{model} on the whole path, including the stretch below $\lambda=0.25$ where there is no reading.

\paragraph{Answer.}
The following values, in hartree, belong to the model and the made-up readings. The errors follow from \eqref{var}.
\begin{center}
\begin{tabular}{lcc}
quantity & value & standard error\\
$A$ & 138.4 & 0.8\\
$B$ & 22.4 & 0.8\\
$E=-T$ & $-1251.7$ & 1.2\\
$V_{ne}$ & $-3017.6$ & 2.4\\
$V_{ee}$ & 514.2 & 3.0
\end{tabular}
\end{center}
The total energy equals $-34.06$ keV. The same fit gives the second alchemical derivative at $\lambda=1$, taken from below along the path of fixed $N$:
\begin{equation}
\frac{\partial^2E}{\partial Z^2}=-\frac1Z\left(\frac{4A}{3}-B\right).
\end{equation}
Its value is $-6.24$ hartree per squared unit of nuclear charge, with standard error 0.01 from \eqref{var}.